## Appendix A. Triangular domain: load line, growth law and quenching

### A.1 Premises and conventions

A uniformly doped n-type semiconductor of length $L$ and donor density $n_0$ carries a one-dimensional electron flow in the $+x$ direction. The elementary charge is $e>0$ and the permittivity is $\varepsilon$. The symbol $E$ denotes the electric field component along $-x$, so that $E>0$ drives electrons towards $+x$, and $V=\int_0^L E\,dx$ is the applied voltage. The premises are:

1. The drift velocity $v(E)$ follows the local field instantaneously. It rises to a peak and does not rise again at higher fields.
2. The diffusion coefficient $D$ is constant, and the limit $D\to0$ is taken.
3. One domain lies inside the sample. Outside it the electron density is $n=n_0$ and the field is $E_R(t)$. The contacts take no voltage.
4. The leading edge of the domain is fully depleted, $n=0$. The trailing edge is an accumulation layer of vanishing thickness.

Poisson's equation and the total current density, counted positive along the electron flow, read

$$\frac{\partial E}{\partial x}=\frac{e}{\varepsilon}(n-n_0),\qquad J(t)=e n v(E)-eD\frac{\partial n}{\partial x}+\varepsilon\frac{\partial E}{\partial t}. \tag{A1}$$

Charge conservation makes $J$ independent of $x$.

### A.2 Shape and load line

With $n=0$, (A1) gives the slope $-en_0/\varepsilon$. The field therefore falls linearly from its maximum $E_m$ to $E_R$ over the width

$$w=\frac{\varepsilon F}{e n_0},\qquad F\equiv E_m-E_R. \tag{A2}$$

The excess voltage is the area of this triangle, since the trailing edge has no width:

$$\Phi\equiv\int (E-E_R)\,dx=\frac{Fw}{2}=\frac{\varepsilon (E_m-E_R)^2}{2en_0}. \tag{A3}$$

Splitting $E$ into $E_R$ and $E-E_R$ in the voltage integral gives

$$V=E_RL+\Phi. \tag{A4}$$

At fixed $V$ this is a straight load line of slope $-L$ in the plane of $\Phi$ against $E_R$.

### A.3 Growth law

Outside the domain (A1) reduces to $J=en_0v(E_R)+\varepsilon\,dE_R/dt$. Subtracting this from the current equation inside, and inserting $en=en_0+\varepsilon\,\partial E/\partial x$, gives

$$\frac{\partial (E-E_R)}{\partial t}=\frac{en_0}{\varepsilon}\,[v(E_R)-v(E)]-v(E)\frac{\partial E}{\partial x}+\frac{eD}{\varepsilon}\frac{\partial n}{\partial x}. \tag{A5}$$

Integrate over $x$ between two neutral points on either side of the domain. The second term on the right gives $\int v\,dE$ with both limits equal to $E_R$, which is zero. The third vanishes because $n=n_0$ at both points. Hence

$$\frac{d\Phi}{dt}=\frac{en_0}{\varepsilon}\int[v(E_R)-v(E)]\,dx. \tag{A6}$$

The integrand is bounded, so the accumulation layer contributes nothing when its thickness vanishes. On the depleted edge $|dx|=(\varepsilon/en_0)\,|dE|$, and the density cancels:

$$\boxed{\frac{d\Phi}{dt}=\int_{E_R}^{E_m}[v(E_R)-v(E)]\,dE} \tag{A7}$$

Together with (A3) and (A4), this is a closed first-order equation for $\Phi(t)$ at a given $V(t)$.

### A.4 Motion of the two edges

In the depleted region $\varepsilon\,\partial E/\partial t=J$. Let $x_d$ be its leading boundary, where $E=E_R$. Differentiating $E(x_d(t),t)=E_R(t)$ gives

$$\frac{J}{\varepsilon}-\frac{en_0}{\varepsilon}\frac{dx_d}{dt}=\frac{J}{\varepsilon}-\frac{en_0}{\varepsilon}v(E_R),\qquad\text{so}\qquad \frac{dx_d}{dt}=v(E_R). \tag{A8}$$

Let $c$ be the speed of the accumulation layer. Then $dw/dt=v(E_R)-c$. Because $\Phi=en_0w^2/(2\varepsilon)$, it follows that $d\Phi/dt=F\,dw/dt$, and (A7) yields

$$c=\frac1F\int_{E_R}^{E_m}v(E)\,dE. \tag{A9}$$

The structure of the layer shows where the vanishing thickness of the accumulation layer follows from the limit $D\to0$. Inside the layer $n\gg n_0$, so $en=\varepsilon\,\partial E/\partial x$ to leading order, and $\partial E/\partial t=-c\,\partial E/\partial x$. The leading terms of (A1) are then

$$(v-c)\frac{\partial E}{\partial x}=D\frac{\partial^2E}{\partial x^2}\quad\Rightarrow\quad D\frac{\partial E}{\partial x}=\int_{E_R}^{E}[v(E')-c]\,dE'. \tag{A10}$$

The right side vanishes at $E_m$ by (A9). For a growing or steady domain $v(E_R)\ge c$. If $v$ is not constant on the interval, $v-c$ then passes from positive to negative values once, and the integral is positive between its end points. The layer exists and its gradient grows as $1/D$. For a decaying domain $v(E_R)<c$, and the integral is negative just above $E_R$. The thin layer is then an imposed closure of the triangular model, not a consequence of the limit.

### A.5 Steady domain, sustaining voltage and transit frequency

A steady domain has $d\Phi/dt=0$, which is the equal-area rule

$$\int_{E_R}^{E_m}[v(E_R)-v(E)]\,dE=0. \tag{A11}$$

By (A8) and (A9) both edges then move at $v(E_R)$. The transit frequency, defined for a path $L$ at constant $E_R$ with immediate relaunch, is

$$\nu_T=\frac{v(E_R)}{L}. \tag{A12}$$

Equation (A11) fixes $E_m$, and with it a steady excess voltage $\Phi_s(E_R)$. The sustaining voltage is the lowest voltage at which the load line meets this curve:

$$V_s=\min_{E_R}\,[E_RL+\Phi_s(E_R)]. \tag{A13}$$

At a smooth interior minimum the two are tangent, $d\Phi_s/dE_R=-L$. Differentiating (A11) with respect to $E_R$ gives

$$v'(E_R)F+[v(E_R)-v(E_m)]\frac{dE_m}{dE_R}=0. \tag{A14}$$

Since $d\Phi_s/dE_R=w\,(dE_m/dE_R-1)$, tangency requires

$$L=w\left[1+\frac{v'(E_R)\,F}{v(E_R)-v(E_m)}\right]. \tag{A15}$$

Suppose $V<V_s$ and $V/L$ lies below the field of peak velocity, with $v'>0$ up to the peak. A small domain then has $v(E)>v(E_R)$ throughout and shrinks. The right side of (A7) is continuous along the load line and has no zero at $\Phi>0$, so domains of every size shrink.

### A.6 A piecewise linear velocity

Let $v=\mu E$ for $|E|\le E_T$. Above $E_T$ let $v$ fall linearly, reaching $v_\infty$ at $E_S$, and stay constant beyond. Define

$$u=\frac{E_R}{E_T},\quad f=\frac{F}{E_T},\quad \beta=\frac{v_\infty}{\mu E_T},\quad r=\frac{E_S}{E_T},\quad \kappa=\frac{1-\beta}{r-1},\quad K=\frac{(1-\beta)(r-\beta)}{2}.$$

Then $d\Phi/dt=\mu E_T^2\,g$. For $|u|\le1$, integrating the straight pieces gives

$$g=\begin{cases}-\tfrac12f^2+\tfrac12(1+\kappa)(u+f-1)^2, & 1\le u+f\le r,\\[2pt] (u-\beta)f+\tfrac12(u-\beta)^2-K, & u+f\ge r.\end{cases} \tag{A16}$$

For $u+f\le1$ the result is $g=-f^2/2$, which is equivalent to $d\Phi/dt=-\Phi/\tau$ with $\tau=\varepsilon/(en_0\mu)$.

With $s=u-\beta$, the second line has the steady solution $f=K/s-s/2$. Let $\delta=\varepsilon E_T/(2en_0L)$, so that $\Phi=\delta f^2E_TL$. On this branch

$$\frac{V}{E_TL}=\beta+s+\delta\left(\frac Ks-\frac s2\right)^2. \tag{A17}$$

For $s>0$ and $f>0$, $f$ is a decreasing convex function of $s$. Its square is therefore convex, and (A17) has at most one stationary point, a minimum, at

$$2\delta\left(\frac Ks-\frac s2\right)\left(\frac K{s^2}+\frac12\right)=1. \tag{A18}$$

### A.7 Illustration: quenching in a resonant cavity

All parameters here are assumed and describe a model semiconductor: $L=$ 5 × 10⁻³ cm, $n_0=$ 2 × 10¹⁵ cm$^{-3}$, relative permittivity 12.5, $\mu=$ 6000 cm$^2$ V$^{-1}$ s$^{-1}$, $E_T=$ 3000 V/cm, $E_S=$ 9000 V/cm and $v_\infty=$ 9 × 10⁶ cm/s. The cavity imposes $V(t)=V_0+V_1\cos(2\pi\nu t)$ with assumed values $V_0=$ 16 V, $V_1=$ 13 V and $\nu=$ 4 × 10⁹ s$^{-1}$.

**Sustaining voltage.** Equation (A18) gives $s=$ 0.0932. The outside field is $E_R=$ 1780 V/cm, the peak field is $E_m=$ 2.18 × 10⁴ V/cm and the width is $w=$ 6.90 × 10⁻⁵ cm. The result is

$$V_s=9.59\ \text{V},\qquad \nu_T=2.14 × 10⁹\ \text{s}^{-1}.$$

Steady domains with $E_m<E_S$ have $E_RL$ above 11.5 V and cannot lower this minimum. For $0<u\le\beta$ no steady domain exists, because $v(E)>v(E_R)$ between $E_R$ and $E_S$ and $v(E)\ge v(E_R)$ beyond.

**Launch and path.** The peak voltage 29.0 V exceeds $E_TL=$ 15.0 V. At that voltage the uniform field lies between $E_T$ and $E_S$, and (A7) gives $d\Phi/dt=\kappa\Phi/\tau$ for a small domain, so a seed grows. By (A8) the leading boundary moves no faster than $\mu E_T$. In one period it covers at most 0.00450 cm, which is less than $L$. A domain whose leading boundary starts within 5.00 × 10⁻⁴ cm of the cathode thus cannot reach the anode within a period. The cavity frequency exceeds $\nu_T$.

**Bound on the quench time.** Choose the comparison level $V_q=$ 6 V, which lies below $V_s$. The voltage stays below $V_q$ during each cycle for

$$t_b=\frac{1}{\pi\nu}\arccos\frac{V_0-V_q}{V_1}=5.52 × 10⁻¹¹\ \text{s}.$$

Before this interval begins, $E_R$ cannot become negative. If it reached zero, then $\Phi=V\ge V_q$, and (A16) would give $-d\Phi/dt\ge$ 5.57 × 10¹¹ V/s. This exceeds the largest rate of voltage fall, $2\pi\nu V_1=$ 3.27 × 10¹¹ V/s, so $E_R=(V-\Phi)/L$ would rise. Therefore $\Phi\le V_q$ when the interval begins.

At fixed $F$ and $|E_R|\le E_T$,

$$\frac{\partial}{\partial E_R}\int_{E_R}^{E_R+F}[v(E_R)-v(E)]\,dE=\mu F-[v(E_R+F)-v(E_R)]\ge0, \tag{A19}$$

because the slope of $v$ nowhere exceeds $\mu$. Lowering $V$ at a given $\Phi$ lowers $E_R$ and hence cannot raise $d\Phi/dt$. The actual $\Phi(t)$ therefore stays at or below the solution that starts from $\Phi=V_q$ at the constant voltage $V_q$.

For that comparison solution $u=V_q/(E_TL)-\delta f^2$. Since $\Phi\propto f^2$, the growth law becomes $f\,df/dt=g/\tau$. The time until the peak field has dropped to $E_T$ is

$$t_q=\tau\int_{f_e}^{f_i}\frac{f\,df}{-g},\qquad f_i=\sqrt{\frac{V_q}{\delta E_TL}},\qquad \frac{V_q}{E_TL}-\delta f_e^2+f_e=1. \tag{A20}$$

With $\tau=$ 5.76 × 10⁻¹³ s, $f_i=$ 19.6 and $f_e=$ 0.600, quadrature of (A16) gives

$$t_q=3.50 × 10⁻¹¹\ \text{s}<t_b.$$

At fixed $V$, (A4) gives $dE_m/dF=1-w/L$, which is positive here. A smaller $\Phi$ or a smaller $V$ thus means a smaller $E_m$, and the actual domain also has $E_m\le E_T$ after $t_q$ at the latest. From then until the voltage returns to $V_q$, its excess voltage decays as $e^{-t/\tau}$ for at least 35.0 relaxation times. Within the triangular model, the cavity quenches a domain that starts at $V\ge V_q$ with its leading boundary within 5.00 × 10⁻⁴ cm of the cathode before it can reach the anode.